# Self-limiting retention loss in a ferroelectric-gate transistor

In a metal–ferroelectric–insulator–semiconductor (MFIS) transistor with its gate grounded, the stored polarisation creates a field that opposes it. This depolarisation field drives back-switching, and back-switching reduces the field. The derivation below turns this feedback into a closed law for the polarisation $P(t)$ and shows when the retained value no longer depends on the written one.

## 1. Premises and conventions

The $x$ axis points from the gate to the semiconductor. Fields, displacement and polarisation are positive along $x$. All charges and capacitances are per unit area.

1. **Geometry.** The ferroelectric has thickness $d$, and the insulator has capacitance $C_i$. All quantities are laterally averaged, and the problem is one-dimensional.
2. **Dielectric response.** The ferroelectric displacement is $D=\varepsilon_0\varepsilon_F E+P$. Here $P$ is the switchable polarisation, and the constant $\varepsilon_F$ describes the remaining linear response, which is instantaneous.
3. **Retention bias.** Gate and semiconductor body are shorted. Work-function differences and the potential drop in the semiconductor are set to zero.
4. **No compensation.** There is no free or trapped charge at the ferroelectric–insulator interface, and no leakage brings any there.
5. **Back-switching.** The polarisation relaxes towards zero at a rate activated by the field:

$$\frac{dP}{dt}=-\frac{P}{\tau(|E|)},\qquad \tau(|E|)=\tau_0\,e^{E_a/|E|}.$$

The activation field $E_a$ and the time $\tau_0$ are positive constants. Note that $E_a$ is a field, not an energy.

The written state is $P(0)=P_0>0$. The opposite state follows by reversing the signs of $P$, $E$ and $D$.

## 2. The depolarisation field

Let $V_i$ be the potential drop across the insulator, counted from the ferroelectric side to the semiconductor side. The shorted terminals require

$$E\,d+V_i=0. \tag{1}$$

Without interface charge, $D$ is continuous. In the insulator it equals $C_iV_i$, so

$$\varepsilon_0\varepsilon_F E+P=C_iV_i. \tag{2}$$

Inserting $V_i=-E\,d$ from (1) into (2) gives

$$\left(\varepsilon_0\varepsilon_F+C_i d\right)E=-P .$$

Define the stack constant

$$c=\varepsilon_0\varepsilon_F+C_i d, \tag{3}$$

which has the unit of a permittivity. Then

$$E=-\frac{P}{c},\qquad |E|=\frac{P}{c},\qquad V_i=\frac{P\,d}{c}. \tag{4}$$

The minus sign identifies $E$ as a depolarisation field. Its magnitude is proportional to the polarisation still present, which is the origin of the feedback.

## 3. One equation in one dimensionless variable

Substituting $|E|=P/c$ into the rate law gives

$$\frac{dP}{dt}=-\frac{P}{\tau_0}\,e^{-cE_a/P}. \tag{5}$$

The exponent suggests the variable

$$u=\frac{cE_a}{P}=\frac{E_a}{|E|},\qquad u_0=\frac{cE_a}{P_0}. \tag{6}$$

A large $u$ means a weak field and a small polarisation. Differentiating $u$ gives

$$\frac{du}{dt}=-\frac{cE_a}{P^2}\frac{dP}{dt}=-\frac{u}{P}\frac{dP}{dt}.$$

With (5) this becomes

$$\frac{du}{dt}=\frac{u\,e^{-u}}{\tau_0}. \tag{7}$$

The right-hand side is positive, so $u$ rises and $P$ falls.

### Why the loss limits itself

The instantaneous relaxation time is $\tau=\tau_0e^{u}$. Its rate of change follows from (7):

$$\frac{d\tau}{dt}=\tau_0e^{u}\,\frac{du}{dt}=u. \tag{8}$$

Since $u\ge u_0$, integration of (8) gives

$$\tau(t)\ge\tau_0e^{u_0}+u_0t.$$

The relaxation time therefore grows at least linearly with the time already spent in retention.

If the field were instead frozen at its initial value, $\tau$ would stay at $\tau_0e^{u_0}$, and the rate law would give the exponential decay

$$P_{\text{frozen}}(t)=P_0\exp\!\left(-\frac{t}{\tau_0e^{u_0}}\right).$$

The difference between the two laws comes entirely from updating the field as $P$ falls.

## 4. Integration

Equation (7) is separable:

$$\frac{e^{u}}{u}\,du=\frac{dt}{\tau_0}.$$

For $x>0$ the exponential integral is defined by the principal value

$$\mathrm{Ei}(x)=\mathrm{PV}\!\int_{-\infty}^{x}\frac{e^{s}}{s}\,ds,
\qquad \frac{d\,\mathrm{Ei}(x)}{dx}=\frac{e^{x}}{x}.$$

The integration runs from $u_0>0$ up to $u>u_0$ and does not cross the singularity at zero. Hence

$$\boxed{\mathrm{Ei}(u)-\mathrm{Ei}(u_0)=\frac{t}{\tau_0}},\qquad P(t)=\frac{cE_a}{u(t)}. \tag{9}$$

Because $\mathrm{Ei}$ increases strictly for positive argument, (9) assigns one value of $u$ to each time. As $P\to0$, $u\to\infty$ and the time required diverges. Within the model, the polarisation does not reach zero in finite time.

### The written state as a time shift

Write $\theta=t/\tau_0$ and define

$$t_*=\tau_0\,\mathrm{Ei}(u_0).$$

Equation (9) then reads

$$\mathrm{Ei}(u)=\frac{t+t_*}{\tau_0}. \tag{10}$$

The written value enters only through the shift $t_*$. Two stacks that differ only in $P_0$ therefore follow the same curve from different starting points. Once $t$ is large compared with $|t_*|$, the starting point has little influence on the sum $t+t_*$. The next section makes this precise.

## 5. When the written value is forgotten

Let the written field not exceed the activation field, so that $u_0\ge1$. Since $\mathrm{Ei}(1)>0$ and $\mathrm{Ei}$ increases, $t_*$ is positive.

For a chosen retention time, define a reference value $u_R$ and a reference polarisation $P_R$ that do not contain $P_0$:

$$\mathrm{Ei}(u_R)=\theta,\qquad P_R=\frac{cE_a}{u_R}. \tag{11}$$

From (10), $\mathrm{Ei}(u)=\theta+\mathrm{Ei}(u_0)>\theta$, hence $u>u_R$. Together with $u\ge u_0$ this gives

$$P(t)\le P_0\quad\text{and}\quad P(t)<P_R. \tag{12}$$

Thus $P_R$ is a ceiling on the retained polarisation. Writing more strongly, within $u_0\ge1$, cannot lift the result above it.

To see how closely the ceiling is approached, call the right-hand side of (10) $\Theta$. Then $\mathrm{Ei}(u)=\Theta$ gives

$$\frac{du}{d\Theta}=u\,e^{-u}.$$

The derivative of $u\,e^{-u}$ is $(1-u)e^{-u}$, so this slope decreases for $u>1$. Take a retention time with $\theta>\mathrm{Ei}(1)$, which makes $u_R>1$. As $\Theta$ goes from $\theta$ to $\theta+\mathrm{Ei}(u_0)$, the slope is at most its value at $u_R$. Therefore

$$0<u-u_R\le u_R\,e^{-u_R}\,\mathrm{Ei}(u_0).$$

The relative shortfall of the polarisation is

$$1-\frac{P}{P_R}=\frac{u-u_R}{u}<\frac{u-u_R}{u_R}\le e^{-u_R}\,\mathrm{Ei}(u_0). \tag{13}$$

A simpler form follows from comparing $\mathrm{Ei}(x)$ with $e^{x}$. At $x=1$, $\mathrm{Ei}(1)<e$. For $x\ge1$, the derivative of $\mathrm{Ei}$ is $e^{x}/x\le e^{x}$. Hence $\mathrm{Ei}(x)<e^{x}$ for all $x\ge1$, and

$$1-\frac{P}{P_R}<e^{-(u_R-u_0)}. \tag{14}$$

The criterion for forgetting the written value is thus that $u_R-u_0$ be several units. If instead $u_0$ is larger than $u_R$, then $P_0<P_R$, and the written value itself sets the tighter limit in (12).

The response to a small change of the written value follows from differentiating (9) at fixed $t$:

$$\frac{e^{u}}{u}\,du=\frac{e^{u_0}}{u_0}\,du_0.$$

Since $d\ln P=-d\ln u$ and $d\ln P_0=-d\ln u_0$ at fixed $cE_a$,

$$\frac{\partial\ln P(t)}{\partial\ln P_0}=e^{-(u-u_0)}. \tag{15}$$

A relative spread in written polarisation is compressed by this factor.

## 6. The logarithmic law at long times

The right-hand side of (10) grows without bound as $t\to\infty$, so $u\to\infty$ too. The behaviour of $\mathrm{Ei}(u)$ at large $u$ follows from L'Hôpital's rule, applied to the ratio of $\mathrm{Ei}(u)$ to $e^{u}/u$. Both functions diverge, and the ratio of their derivatives is

$$\frac{e^{u}/u}{(e^{u}/u)(1-1/u)}=\frac{u}{u-1}\longrightarrow1.$$

Therefore $u\,e^{-u}\,\mathrm{Ei}(u)\to1$. Taking the logarithm of $\mathrm{Ei}(u)=\Theta$ gives

$$\ln\Theta=u-\ln u+\delta,\qquad \delta\to0. \tag{16}$$

Three steps solve this for $u$:

- Division by $u$ shows that $\ln\Theta/u\to1$, because $(\ln u)/u\to0$.
- Taking the logarithm of that limit gives $\ln u-\ln\ln\Theta\to0$.
- Inserting this into (16) gives $u=\ln\Theta+\ln\ln\Theta+o(1)$, where $o(1)$ denotes a term that tends to zero.

At fixed $P_0$, $\Theta/\theta=1+t_*/t\to1$, so $\Theta$ may be replaced by $\theta=t/\tau_0$:

$$u=\ln\frac{t}{\tau_0}+\ln\ln\frac{t}{\tau_0}+o(1). \tag{17}$$

The polarisation is then

$$\boxed{P(t)\simeq\frac{cE_a}{\ln(t/\tau_0)+\ln\ln(t/\tau_0)}}. \tag{18}$$

Since the double logarithm grows more slowly than the logarithm, the leading law is

$$P(t)\sim\frac{cE_a}{\ln(t/\tau_0)}, \tag{19}$$

meaning that the ratio of the two sides tends to one.

For $u_0\ge1$ the leading law is also an upper bound. From (10) and the inequality $\mathrm{Ei}(u)<e^{u}$,

$$\theta<\mathrm{Ei}(u)<e^{u}\quad\Rightarrow\quad u>\ln\theta .$$

Hence, for $t>\tau_0$, the estimate (19) lies above the solution of (9). Keeping the double logarithm supplies the next correction.

### Loss on a logarithmic time axis

Multiplying (5) by $t/P$ gives

$$\frac{d\ln P}{d\ln t}=-\frac{t}{\tau_0}\,e^{-u}. \tag{20}$$

At long times $t/\tau_0$ approaches $e^{u}/u$ in ratio, so the slope approaches $-1/u$. The relative loss per decade of time therefore decreases slowly as $u$ grows.

## 7. What the stack controls

When the written value has been forgotten, $u$ may be replaced by $u_R$. Equations (3), (4) and (11) then give

$$|E|\simeq\frac{E_a}{u_R},\qquad
P\simeq\frac{(\varepsilon_0\varepsilon_F+C_i d)E_a}{u_R},\qquad
V_i\simeq\frac{E_a d}{u_R}. \tag{21}$$

By (11), $u_R$ depends on $t/\tau_0$ alone. Three consequences follow for fixed $E_a$ and $\tau_0$:

- The surviving field is independent of both thickness and insulator capacitance.
- A larger $C_i$ raises the retained polarisation but leaves the retained insulator voltage unchanged.
- A thicker ferroelectric raises both, and the retained voltage is proportional to $d$.

These statements hold while $u_R-u_0$ remains several units. Raising $c$ at fixed $P_0$ also raises $u_0$ and so reduces this difference. The improvement in $P$ is capped, because by (12) $P$ cannot exceed $P_0$.

## 8. Numerical illustration: an SBT MFIS transistor

Consider a model transistor with a strontium bismuth tantalate (SBT) film of thickness 400 nm. The remaining parameters are assumed, so the results belong to the model:

- ferroelectric linear permittivity $\varepsilon_F$ = 200;
- insulator thickness 10 nm and relative permittivity 10;
- activation field $E_a$ = 10⁸ V/m and time $\tau_0$ = 1 ns;
- two alternative written polarisations, 0.04 C/m² (state A) and 0.02 C/m² (state B).

**Stack constant.** The insulator capacitance is 0.00885 F/m². Equation (3) gives $c$ = 5.31 × 10⁻⁹ F/m, and $cE_a$ = 0.531 C/m².

**Starting points.** Equation (6) gives $u_0$ = 13.3 for state A and 26.6 for state B. Both exceed one, as Section 5 requires. The time shifts $t_*$ are 4.81 × 10⁻⁵ s and 13.5 s.

**Retention time.** Ten years are counted as 3650 days of 86400 s each, or 3.15 × 10⁸ s. Thus $t/\tau_0$ = 3.15 × 10¹⁷, and its logarithm is 40.3. Solving (11) gives $u_R$ = 44.05.

Solving (9) for each state gives the following decay:

| Time (s) | $P$ from state A (C/m²) | $P$ from state B (C/m²) |
|---:|---:|---:|
| 0 | 0.04 | 0.02 |
| 0.001 | 0.0320 | 0.0200 |
| 1 | 0.0223 | 0.0199 |
| 10⁵ | 0.0148 | 0.0148 |
| 3.15 × 10⁸ | 0.0121 | 0.0121 |

At ten years the two polarisations agree within one part in a million, although the written values differ by a factor of two. The bound (13) on the relative shortfall from $P_R$ is 9.9 × 10⁻¹⁰ for state B.

**Approximations.** The leading law (19) gives 0.0132 C/m², which is 9.3 percent above the solution. With the double logarithm, (18) gives 0.0121 C/m², within half a percent of the solution.

**Effect of the feedback.** With the field frozen at its initial value, state A would decay with a time constant of 5.86 × 10⁻⁴ s. With the field updated, its relaxation time at ten years has grown to 1.36 × 10¹⁰ s, which is 43.0 times the retention time itself.

**Retained quantities.** State A keeps 30.1 percent of its written polarisation, and state B keeps 60.3 percent. In both cases the depolarisation field has fallen to 2.27 × 10⁶ V/m, and the insulator voltage is 0.908 V.